\section*{The image-rounded Fowler–Nordheim barrier function and Forbes's approximation}

\section{What goes wrong with a bare triangle}

An electron leaving a metal gate through silica under a strong field meets a barrier that is almost triangular. Its own image charge rounds off the top. For an aluminium gate at 10 MV/cm, with the parameters given below, leaving out this rounding makes the exponential in the WKB transmission too small by a factor of about 12. The rounding is carried by one function, $v(f)$, which multiplies the exponent of the triangular barrier. A short approximation to it is Forbes's formula,
\begin{equation}
w(f)=1-f+\frac f6\ln f .
\end{equation}
It is accurate to better than 0.4 percent for $0<f<1$. That figure belongs to $v$, however, not to the current: $v$ stands in an exponential, multiplied by a number near 25, and in the same example the transmission is wrong by 4.6 percent. Both statements need a reliable way to compute $v$, and a bound for all $f$ needs more than a table of values.

\section{The barrier and its single parameter}

Hartree atomic units are used until the silica example. Let $\phi$ be the barrier height above the electron's energy, $F$ the force on the electron in the oxide, $m$ its tunnelling mass and $\varepsilon$ the relative permittivity that forms the image. The metal is a flat perfect conductor at $x=0$ and the oxide is thick. An electron at $x$ is attracted by an image at distance $2x$ with force $1/[\varepsilon(2x)^2]$. The work needed to take it from $x$ to infinity is $\int_x^\infty dx'/(4\varepsilon x'^2)=1/(4\varepsilon x)$, so
\begin{equation}
U(x)=\phi-Fx-\frac{1}{4\varepsilon x}.
\end{equation}
In the WKB approximation the transmission is $e^{-G}$, apart from a prefactor, with $G=2\int\sqrt{2mU}\,dx$ over the region where $U>0$. Set $x=\phi t/F$. Then
\begin{equation}
U=\phi\left(1-t-\frac{f}{4t}\right),\qquad f=\frac{F}{\varepsilon\phi^2},
\end{equation}
and $dx=(\phi/F)\,dt$ gives
\begin{align}
G&=G_0\,v(f),\qquad G_0=\frac{4\sqrt{2m}\,\phi^{3/2}}{3F},\\
v(f)&=\frac32\int_{t_1}^{t_2}\sqrt{1-t-\frac{f}{4t}}\;dt. \label{def}
\end{align}
The factor $3/2$ makes $v(0)=1$, because $\int_0^1\sqrt{1-t}\,dt=2/3$. The end points solve $t^2-t+f/4=0$. With $s=\sqrt{1-f}$ they are $t_{1,2}=(1\mp s)/2$.

The barrier is highest where $-1+f/(4t^2)=0$, at $t=\sqrt f/2$, and its height there is $\phi(1-\sqrt f)$. At $f=1$ the top has sunk to the electron's energy and $v=0$. Beyond that there is no barrier to tunnel through.

\section{One value by hand}

Take $f=0.8$, so that $s^2=0.2$ and $s=0.4472$. The square root in (\ref{def}) has infinite slope at both end points, which spoils simple quadrature rules. An angle removes the trouble. Since $t_1+t_2=1$ and $t_1t_2=f/4$,
\begin{equation}
1-t-\frac{f}{4t}=\frac{(t_2-t)(t-t_1)}{t}.
\end{equation}
Put $t=(1-s\cos\theta)/2$, with $\theta$ running from $0$ to $\pi$. Then $t-t_1=s(1-\cos\theta)/2$ and $t_2-t=s(1+\cos\theta)/2$, whose product is $s^2\sin^2\theta/4$, and $dt=(s/2)\sin\theta\,d\theta$. Therefore
\begin{align}
v&=\frac32\int_0^\pi\frac{s\sin\theta}{2}\,\frac{\sqrt2}{\sqrt{1-s\cos\theta}}\,\frac{s\sin\theta}{2}\,d\theta\nonumber\\
&=\frac{3\sqrt2}{8}\,s^2\int_0^\pi\frac{\sin^2\theta}{\sqrt{1-s\cos\theta}}\,d\theta. \label{angle}
\end{align}
Apply the trapezoidal rule with $N$ equal intervals. The integrand vanishes at both ends, so the interior nodes suffice. The constant in front is $0.53033\times0.2=0.106066$.

For $N=2$ the one node is $\theta=\pi/2$, where the integrand is 1:
\[
v\approx0.106066\times\frac{\pi}{2}=0.1666 .
\]
For $N=3$ the nodes are $\pi/3$ and $2\pi/3$, with $\sin^2\theta=0.75$ and $s\cos\theta=\pm0.2236$:
\[
v\approx0.106066\times\frac\pi3\times0.75\,(1.1349+0.9040)=0.16985 .
\]
For $N=4$ the nodes $\pi/4$ and $3\pi/4$ have $\sin^2\theta=0.5$ and $s\cos\theta=\pm0.3162$, and the middle node gives 1:
\[
v\approx0.106066\times\frac\pi4\,\bigl[1+0.5\,(1.2093+0.8716)\bigr]=0.16998 .
\]
The converged value is 0.169987. Three evaluations have given four correct digits. Forbes's formula gives $0.2+(0.8/6)\ln0.8=0.170248$, which is 0.15 percent too high.

\section{The rule for any $f$}

Nothing in the derivation of (\ref{angle}) used the value $0.8$. The general algorithm is
\begin{equation}
v(f)\approx\frac{3\sqrt2}{8}(1-f)\,\frac{\pi}{N}\sum_{j=1}^{N-1}\frac{\sin^2\theta_j}{\sqrt{1-s\cos\theta_j}},\qquad\theta_j=\frac{j\pi}{N}.
\end{equation}
For small $f$ the difference $1-s\cos\theta$ loses digits near $\theta=0$. Since $1-s=(1-s^2)/(1+s)=f/(1+s)$, it is better computed as
\begin{equation}
1-s\cos\theta=\frac{f}{1+s}+2s\sin^2\frac\theta2 ,
\end{equation}
a sum of positive terms. The nodes near $\theta=0$ carry little weight, so in double precision the effect on $v$ itself stays at rounding level even for $f=10^{-9}$.

The fast convergence has a definite cause. The integrand $h(\theta)$ is even and has period $2\pi$, so the rule is half of a $2N$-point rule over the full period. Write $h=\sum_n c_ne^{in\theta}$. Equally spaced sampling cannot distinguish harmonics $n=\pm2N,\pm4N,\dots$ from the constant, and the error is made of their coefficients. To find $c_n$ for large $n$, shift the integration path into the complex plane until it meets the singularity where $\cos\theta=1/s$. This lies at $\theta=i\eta$ with $\cosh\eta=1/s$, hence $\tanh\eta=\sqrt{1-s^2}=\sqrt f$. Just beyond it, at $\theta=i(\eta+\delta)$, the integrand varies as $\delta^{-1/2}$ and the factor $e^{in\theta}$ as $e^{-n\eta-n\delta}$. Because $\int_0^\infty\delta^{-1/2}e^{-n\delta}d\delta=\sqrt{\pi/n}$, setting $n=2N$ gives, to leading order at large $N$,
\begin{equation}
\text{error}\propto N^{-1/2}e^{-2N\eta}=N^{-1/2}\left(\frac{1-\sqrt f}{1+\sqrt f}\right)^{N}.
\end{equation}
At $f=0.05$, comparison with a high-precision adaptive quadrature of (\ref{def}) gives errors of $5.8\times10^{-4}$, $3.9\times10^{-6}$ and $2.9\times10^{-10}$ for $N=10$, 20 and 40. After removal of the factor $N^{-1/2}$, the last two give a decay rate of 0.457 per interval; the prediction is $2\eta=0.455$. To reduce the exponential to $e^{-L}$ one needs $N=L/(2\eta)$, which for small $f$ grows as $L/(2\sqrt f)$. The law needs $N\sqrt f$ well above 1: at $f=10^{-4}$ the error falls only by a factor of 4 to 5 per doubling between $N=10$ and 40.

Both ends of the range follow from (\ref{angle}). At $f=0$ we have $1-\cos\theta=2\sin^2(\theta/2)$, and the integral becomes $2\sqrt2\int_0^\pi\sin(\theta/2)\cos^2(\theta/2)\,d\theta=4\sqrt2/3$, so $v(0)=1$ again. As $f\to1$, $s\to0$ and the integral tends to $\pi/2$, so
\begin{equation}
\frac{v(f)}{1-f}\to\frac{3\sqrt2\,\pi}{16}=0.8330. \label{end}
\end{equation}

\section{A differential equation for $v$}

A bound for every $f$ requires control between the computed points. Let $Y=\sqrt{1-t-f/(4t)}$. Then $\partial Y/\partial f=-1/(8tY)$ and $\partial^2Y/\partial f^2=-1/(64t^2Y^3)$. The useful identity is
\begin{equation}
f(1-f)\frac{\partial^2Y}{\partial f^2}-\frac3{16}Y=\frac{\partial}{\partial t}\frac{Q}{Y},\qquad Q=\frac{4(1-t)^2-f}{32}. \label{ident}
\end{equation}
To verify it, multiply both sides by $t^2Y^3$ and write $u=t(1-t)$, so that $tY^2=u-f/4$. The left side becomes
\begin{equation}
-\frac{f(1-f)}{64}-\frac3{16}\left(u-\frac f4\right)^2
=-\frac{3u^2}{16}+\frac{3fu}{32}-\frac f{64}+\frac{f^2}{256}.
\end{equation}
On the right, $\partial_t(Q/Y)=Q'/Y-Q\,(Y^2)'/(2Y^3)$, with $Q'=-(1-t)/4$ and $(Y^2)'=-1+f/(4t^2)$. This gives
\begin{align}
&-\frac u4\left(u-\frac f4\right)-\frac{[4(1-t)^2-f]\,(f-4t^2)}{256}\nonumber\\
&\quad=-\frac{u^2}{4}+\frac{fu}{16}+\frac{u^2}{16}+\frac{f^2}{256}-\frac{f}{64}(1-2u),
\end{align}
where $(1-t)^2+t^2=1-2u$ was used. Collecting terms reproduces the left side.

Now regard $t$ as complex. $Y$ has opposite signs on the two sides of the cut from $t_1$ to $t_2$, so $v=\frac34\oint Y\,dt$ on a loop round the cut, with $t=0$ left outside and the direction chosen to make $v$ positive. The loop can stay fixed while $f$ changes slightly, so differentiation under the integral is allowed. It encloses both branch points, so $Q/Y$ returns to its starting value and the right side of (\ref{ident}) integrates to zero. Hence
\begin{equation}
f(1-f)\,v''=\frac3{16}\,v. \label{ode}
\end{equation}

\section{The error for all $f$}

The sign of $(w/v)'$ is that of $W=w'v-wv'$. With $w''=1/(6f)$ and (\ref{ode}),
\begin{equation}
W'=w''v-wv''=\frac vf\left[\frac16-\frac3{16}\,\frac{w}{1-f}\right].
\end{equation}
Since $w''>0$ and $w(1)=0$, the slope of the chord from $f$ to 1, which is $-w/(1-f)$, increases with $f$. So $w/(1-f)$ falls steadily, from 1 at $f=0$ to $-w'(1)=5/6$ at $f=1$. The bracket therefore rises from $-1/48$ to $+1/96$ and changes sign once: $W$ first falls, then rises.

At small $f$, (\ref{ode}) gives $v''\approx3/(16f)$, so $v'\approx\frac3{16}\ln f$, while $w'\approx\frac16\ln f$. Thus $W\approx-\frac1{48}\ln f$, which is large and positive. At $f=1$ both functions vanish with finite slopes, so $W=0$. A function that starts positive, falls, and then rises to zero must cross zero once on the way down and approach its end from below. The ratio $w/v$ consequently starts at 1, rises to a single maximum, and falls to the limit given by (\ref{end}),
\begin{equation}
\frac{5/6}{3\sqrt2\,\pi/16}=\frac{40}{9\sqrt2\,\pi}=1.00035 .
\end{equation}
This exceeds 1, so $w>v$ throughout $0<f<1$. Forbes's formula always overestimates the exponent and underestimates the transmission.

A numerical search, with $v$ from the trapezoidal rule, puts the maximum relative error of $w$ at 0.332 percent, at $f=0.296$. The maximum absolute error is 0.0024, at $f=0.18$. A bound of 0.4 percent is thus correct and slightly generous. Some values are:
\begin{center}
\begin{tabular}{cccc}
$f$ & $v$ & $w$ & error of $w$ (\%)\\
\hline
0.01 & 0.98168 & 0.98232 & 0.07\\
0.10 & 0.85944 & 0.86162 & 0.25\\
0.20 & 0.74399 & 0.74635 & 0.32\\
0.40 & 0.53720 & 0.53891 & 0.32\\
0.60 & 0.34804 & 0.34892 & 0.25\\
0.95 & 0.04185 & 0.04188 & 0.07
\end{tabular}
\end{center}

\section{Aluminium, silica and silicon}

Consider injection from an aluminium gate into 8 nm of SiO$_2$ on silicon at 10 MV/cm, a force of 1 eV/nm. Rough typical parameters are $\phi=3.2$ eV, a mass of 0.4 electron masses and an optical permittivity of 2.1. In these units $e^2/(4\pi\varepsilon_0)=1.44$ eV nm and $\hbar^2/(2m_e)=0.0381$ eV nm$^2$, so
\begin{align}
f&=\frac{1.44\times1}{2.1\times3.2^2}=0.0670,\\
G_0&=\frac43\sqrt{\frac{0.4}{0.0381}}\;\frac{3.2^{3/2}}{1}=24.73 .
\end{align}
The algorithm gives $v=0.9010$ and $G=22.28$. The electron tunnels from 0.05 to 3.15 nm, under a top lowered to $3.2(1-\sqrt{0.0670})=2.37$ eV. The rounding raises $e^{-G}$ by a factor $e^{24.73-22.28}=11.6$. The full transmission changes by a different factor, because the image also alters the prefactor. Solving the one-dimensional Schr\"odinger equation for a metal wave of 12 eV kinetic energy, with the image potential cut off 12 or 3 eV below the electron's energy, gives 9.4 or 8.4 if $\psi'/m$ is continuous at the interface and about 6 if $\psi'$ is.

Forbes's formula gives $w=0.9029$. The exponent is too large by $24.73\times0.0019=0.047$, and the transmission is 4.6 percent too low. At 6, 8 and 12 MV/cm, with the other parameters fixed, it is too low by 6.0, 5.2 and 4.1 percent. The error grows as the field falls because $G_0f=\frac43\sqrt{2m/\phi}/\varepsilon$ (in atomic units; 1.656 here) does not depend on $F$. The exponent error is this constant times $(w-v)/f$, which approaches $-0.033-\frac1{48}\ln f$ at small $f$.

The value $f=1$ would require 149 MV/cm. Silica breaks down at roughly 10 MV/cm or somewhat above, so this oxide uses only the small-$f$ end of the function, and the example describes a short stress, not service.

\section{What the model leaves out}

Each change below is made alone, at 10 MV/cm. Except where a prefactor is named, changes in transmission are those of $e^{-G}$.

\textbf{The image.} The traversal time $\int dx\,\sqrt{m/(2U)}$ is 3.9 fs, while $1/\omega$ for an oxide phonon of about 0.15 eV is 4.4 fs. The polarization carried by this mode is neither frozen nor fully relaxed; softer modes respond more slowly. Using the static permittivity 3.9 raises $G$ by 1.03, which cuts the transmission to 0.36 of its value. The classical image is also doubtful within a bond length or so of the metal. Of the total reduction of the exponent by the image, 2.45, the region $x<0.2$ nm supplies 1.14, nearly half. By contrast, the repeated images between metal and silicon (permittivity 11.7), summed as a series, change $G$ by only $-0.04$.

\textbf{The oxide band.} Replacing $U$ under the square root by $U(1-U/E_g)$, a two-band dispersion with a gap $E_g=9$ eV, lowers $G$ by 2.12 at unchanged band-edge mass, a factor of 8 in transmission. A mass fitted to currents with the parabolic formula may already absorb part of this.

\textbf{Prefactor and temperature.} For the triangular barrier, matching a metal wave of 12 eV kinetic energy and free-electron mass to the outgoing Airy function, with $\psi$ and $\psi'/m$ continuous, gives a transmission $1.96\,e^{-G_0}$. With $\psi'$ continuous instead, the prefactor is 1.17. Weighting the transmission at each energy $E$ above the Fermi level by the metal's supply, $kT\ln(1+e^{-E/kT})$, raises the current above its zero-temperature value by 18 percent at 300 K and 34 percent at 400 K.

\textbf{Trapped charge.} Stressed oxides collect charge, which breaks the assumption of a uniform field. A sheet of areal density $N=10^{12}$ electrons per cm$^2$ at mid-oxide, at fixed voltage, lowers the cathode field by $eN/(2\varepsilon_0\times3.9)=0.23$ MV/cm. The barrier ends before the sheet, so the formula still applies with the reduced field. For a uniform sheet, $G$ rises by 0.58 and the transmission falls to 0.56 of its value. Real trapped charges at this density are about 10 nm apart, farther than their distance from the gate, so the field varies from place to place. Current then favours the spots between charges, and the mean transmission falls less than the uniform sheet suggests. The difference is modest: averaging $e^{-G}$ over straight paths between two conducting electrodes gives 0.58 for charges on a square lattice and a little above 0.6 for random positions.

Against the larger of these shifts, the 0.047 from Forbes's formula is small. It is also small against the roughness of the parameters: 0.1 eV in $\phi$ moves $G$ by 1.2, and a mass of 0.5 in place of 0.4 raises it by 2.6. For this oxide and field, uncertainty in the image and in the band dispersion limits the predicted current far more than the choice between $w$ and the quadrature.
